# Electrostatic energy of a tetrahedral MX4 point-ion model

**Q:** You want to treat a metal tetrahalide, MX4, as five point charges and assign it an electrostatic energy. Energy relative to what, and with which charges?

**A:** The central ion M carries the charge \(+4\) and each halide ligand X carries \(-1\), in units of the elementary charge. These are the formal charges of a metal in oxidation state four with four halide ions. They are an input to the model, not a finding about where the electrons are. The ions are rigid points in vacuum. M sits at the centre of a regular tetrahedron, the ligands sit at its corners, and every M–X distance is \(R\).

The energy is zero when all five ions are at rest and infinitely far apart. The electrostatic energy \(E\) is then the work an external agent must do to bring them slowly to their places. A negative \(E\) means that the assembly releases energy.

I use atomic units in the algebra: charge in units of \(e\), length in bohr, energy in hartree. Two charges \(q_i\) and \(q_j\) at a distance \(r_{ij}\) then have the energy \(q_iq_j/r_{ij}\), with no further constant.

**Q:** The molecule is neutral. Why should its electrostatic energy not vanish?

**A:** Neutrality fixes the sum of the charges, whereas the energy depends on products of charges divided by distances. Bring the ions in one at a time. Each new ion is brought into the potential of those already present, so every pair is counted once:

\[
E=\sum_{i<j}\frac{q_iq_j}{r_{ij}} .
\]

Neutrality does say something about the products. Squaring the total charge gives

\[
0=\Big(\sum_i q_i\Big)^2=\sum_i q_i^2+2\sum_{i<j}q_iq_j ,
\]

and therefore

\[
\sum_{i<j}q_iq_j=-\frac12\,(4^2+4\cdot1^2)=-10 .
\]

If all ten distances could equal \(R\), the energy would be \(-10/R\). It is negative because an ion does not interact with itself: the positive squares are missing from the pair sum. The true value differs from \(-10/R\) because the ligands are not at the distance \(R\) from one another.

**Q:** Then take the pairs in turn. Which are there?

**A:** Five ions form \(5\cdot4/2=10\) pairs. Four are M–X pairs and \(4\cdot3/2=6\) are X–X pairs. An M–X pair has the charge product \((+4)(-1)=-4\) and the distance \(R\), so the four together give

\[
E_{\rm MX}=4\cdot\frac{-4}{R}=-\frac{16}{R}.
\]

An X–X pair has the product \((-1)(-1)=+1\). In a regular tetrahedron all six X–X distances have the same value \(d\), so

\[
E_{\rm XX}=\frac{6}{d}.
\]

What remains is to express \(d\) through \(R\).

**Q:** I would rather not accept a tetrahedral angle from memory. Can you get \(d\) without it?

**A:** Yes. Put the origin at M and let \(\mathbf r_1,\dots,\mathbf r_4\) be the ligand positions, each of length \(R\). Add the squares of the six ligand distances:

\[
\sum_{i<j}|\mathbf r_i-\mathbf r_j|^2
=\sum_{i<j}(R^2+R^2)-2\sum_{i<j}\mathbf r_i\cdot\mathbf r_j
=12R^2-2\sum_{i<j}\mathbf r_i\cdot\mathbf r_j .
\]

The scalar products also occur in the square of the vector sum \(\mathbf S=\mathbf r_1+\mathbf r_2+\mathbf r_3+\mathbf r_4\):

\[
|\mathbf S|^2=4R^2+2\sum_{i<j}\mathbf r_i\cdot\mathbf r_j .
\]

Eliminating them gives

\[
\sum_{i<j}|\mathbf r_i-\mathbf r_j|^2=12R^2-(|\mathbf S|^2-4R^2)=16R^2-|\mathbf S|^2 .
\]

This holds for any four ligands at the distance \(R\) from M. For the regular tetrahedron, a rotation by 120 degrees about any M–X axis merely exchanges the other three ligands. It leaves \(\mathbf S\) unchanged, so \(\mathbf S\) must lie along that axis. It must do so for all four axes, which point in different directions, and this is possible only for \(\mathbf S=0\). With six equal distances,

\[
6d^2=16R^2,\qquad d=R\sqrt{\frac83}=1.6330\,R .
\]

The angle now follows. Two ligands separated by the angle \(\theta\) satisfy \(d^2=2R^2(1-\cos\theta)\). Hence \(1-\cos\theta=4/3\), \(\cos\theta=-1/3\) and \(\theta=109.47\) degrees.

**Q:** So what is the total?

**A:** The repulsion is

\[
E_{\rm XX}=\frac{6}{R}\sqrt{\frac38}
=\frac{6}{R}\sqrt{\frac{6}{16}}
=\frac{6}{R}\cdot\frac{\sqrt6}{4}
=\frac{3\sqrt6}{2R}=\frac{3.6742}{R}.
\]

Adding the attraction gives

\[
\boxed{E(R)=-\frac{16-\tfrac32\sqrt6}{R}=-\frac{12.326}{R}}
\]

with \(R\) in bohr and \(E\) in hartree. I shall write \(C=16-\tfrac32\sqrt6\) for the coefficient.

The comparison with \(-10/R\) is now clear. At equal distances the ligand repulsion would be \(6/R\). The ligands are 1.6330 times farther from each other than from M, which lowers it to \(3.6742/R\). The difference, \(2.326/R\), is what takes the energy from \(-10/R\) to \(-12.326/R\).

**Q:** I could also compute the potential at each ion, multiply by its charge and add. Would I get the same number?

**A:** You would get twice the number, because the interaction of ions 1 and 2 would appear once at ion 1 and again at ion 2. Let us check this. The interaction of M with all the others is

\[
u_{\rm M}=-\frac{16}{R}.
\]

One ligand interacts with M and with three other ligands:

\[
u_{\rm X}=-\frac4R+\frac3d=-\frac{4-\tfrac34\sqrt6}{R}=-\frac{2.1629}{R}.
\]

Half the sum over the five sites is

\[
\frac12\,(u_{\rm M}+4u_{\rm X})
=\frac{1}{2R}\left(-16-16+3\sqrt6\right)
=-\frac{16-\tfrac32\sqrt6}{R},
\]

which is \(E\) again.

**Q:** But \(u_{\rm X}\) itself carries no factor of one half. Does it mean anything?

**A:** It is the energy change when one ligand is brought in last, with the other four ions held in place. Equivalently, \(-u_{\rm X}\) is the work needed to pull the first ligand away as an ion.

Four times that work is \(8.652/R\), less than \(12.326/R\). The reason is that the ligands do not all leave under the same conditions. Write \(g=\sqrt6/4\), so that each X–X pair contributes \(g/R\). The first ligand leaves behind three others that were repelling it, the second leaves two, the third one and the last none. With all remaining ions held fixed, the successive costs, multiplied by \(R\), are

\[
4-3g,\qquad 4-2g,\qquad 4-g,\qquad 4 ,
\]

or about 2.163, 2.775, 3.388 and 4. Each removal costs more than the one before, since less repulsion helps it along. Their sum is \(16-6g=16-\tfrac32\sqrt6=C\), as it must be.

**Q:** You assumed the tetrahedron. Would these charges choose it, or have you imposed it?

**A:** I imposed it, but at a fixed common bond length the charges would choose it too. The attraction \(-16/R\) does not depend on the angles, so the question is which arrangement has the least ligand repulsion.

Let \(s\) be the squared distance of a ligand pair. Its repulsion is \(f(s)=s^{-1/2}\). This function has \(f''(s)=\tfrac34s^{-5/2}>0\) for \(s>0\), so its graph lies above each of its tangents and meets a tangent at the point of contact alone. Take the tangent at \(s_0=8R^2/3\), the squared edge of the tetrahedron:

\[
s^{-1/2}\ \ge\ s_0^{-1/2}-\frac12\,s_0^{-3/2}(s-s_0).
\]

Add this over the six pairs:

\[
\sum_{\rm pairs}s^{-1/2}\ \ge\ 6s_0^{-1/2}-\frac12\,s_0^{-3/2}\Big(\sum_{\rm pairs}s-6s_0\Big).
\]

The identity for the squared distances gives \(\sum s=16R^2-|\mathbf S|^2\le16R^2=6s_0\). The last bracket is therefore zero or negative, and with the minus sign in front its term is zero or positive. Dropping it leaves

\[
E_{\rm XX}\ \ge\ \frac{6}{\sqrt{s_0}}=\frac{3\sqrt6}{2R}.
\]

Equality requires \(s=s_0\) for every pair. Four points with six equal distances form a regular tetrahedron, so no other shape reaches the bound. Numerical minimizations started from random ligand directions were used as a test, and they arrived at the same energy and angle.

**Q:** How much worse is a flat molecule?

**A:** Put the ligands at the corners of a square with M at its centre. Four neighbouring pairs are \(\sqrt2R\) apart and two opposite pairs are \(2R\) apart. The repulsion is

\[
\frac{4}{\sqrt2R}+\frac{2}{2R}=\frac{2\sqrt2+1}{R},
\]

and the total energy is

\[
E_{\rm square}=-\frac{16-1-2\sqrt2}{R}=-\frac{15-2\sqrt2}{R}=-\frac{12.1716}{R}.
\]

The tetrahedron is lower, but by little more than one percent of the total energy. Both shapes share the large attraction, and the shape enters through the smaller repulsion. If directional bonding, which is absent here, were added at the same charges and bond length, it would have to favour the square by more than this difference to make it the lower of the two. A slight change of the tetrahedral angles, with the bond lengths kept fixed, costs much less.

**Q:** Give me numbers I can picture, in eV and angstrom.

**A:** Take a model molecule with the round bond length \(R=2.00\) Å. It stands for no particular compound. The atomic unit of energy times the atomic unit of length is \(e^2/(4\pi\varepsilon_0)\), which is 14.3996 eV Å. A coefficient of \(1/R\) is thus turned into an energy by the factor

\[
\frac{14.3996\ \text{eV Å}}{2.00\ \text{Å}}=7.1998\ \text{eV}.
\]

The ligands are \(1.6330\times2.00=3.266\) Å apart. The energies are

\[
E_{\rm MX}=-16\times7.1998\ \text{eV}=-115.20\ \text{eV},
\]
\[
E_{\rm XX}=3.6742\times7.1998\ \text{eV}=26.45\ \text{eV},
\]
\[
E=-12.3258\times7.1998\ \text{eV}=-88.74\ \text{eV}.
\]

Adding the two rounded parts would give \(-88.75\) eV; the last digit differs through rounding. In atomic units the total is \(-3.2613\) hartree.

The repulsion cancels somewhat less than a quarter of the attraction. The square-planar arrangement at the same bond length has \(-87.63\) eV, which is 1.11 eV higher. Pulling away the first ligand as an ion, with the rest held fixed, costs 15.57 eV. These and the other values stand in the numerical output below.

**Q:** Nearly 89 eV for four bonds? That cannot be a bond energy.

**A:** It is not one. The reference state consists of \(\text{M}^{4+}\) and four \(\text{X}^-\) ions, whereas a bond energy usually refers to neutral atoms. To get from the atoms to these ions, four electrons must be removed from M, at the cost of its first four ionization energies \(I_1,\dots,I_4\). Attaching one electron to each X returns the electron affinity \(A\) four times. The energy of forming the molecule from its atoms is therefore

\[
\Delta E=(I_1+I_2+I_3+I_4)-4A+E+E_{\rm other}.
\]

The term \(E_{\rm other}\) collects what point charges leave out: repulsion between overlapping electron clouds, covalency, polarization of the ions, dispersion and vibration. The large negative \(E\) is set against a large positive cost of making the ions. A modest relative error in \(E\) can thus become a large relative error in \(\Delta E\).

The decimals above are those of the model with its charges and bond length taken as given. They do not measure its accuracy for a molecule. Even within the model, \(E\propto1/R\) means that a small relative increase in \(R\) reduces \(|E|\) by nearly the same fraction. A bond longer by 0.02 Å, or one percent, changes the energy by about 0.9 eV.

**Q:** What if the real charges are smaller than the formal ones?

**A:** Suppose that each ligand carries \(-q\) and M carries \(+4q\), so that the molecule remains neutral. Each M–X product is \(-4q^2\) and each X–X product is \(q^2\). Every term acquires the same factor, and

\[
E(R)=-\frac{C\,q^2}{R}.
\]

The geometry factor stays, and the magnitude of the energy scales as \(q^2\). For \(q=1/2\) at the same bond length it is one quarter of the earlier value, about \(-22.2\) eV. The choice of charges thus matters far more here than the choice between tetrahedron and square. The reference state changes as well: it now consists of separated fractional charges, which are not free ions. This energy cannot be inserted in the cycle above, where whole electrons are transferred.

**Q:** Does the model at least predict the bond length?

**A:** No. Differentiating gives

\[
\frac{dE}{dR}=+\frac{C}{R^2}>0
\]

at every \(R\). The energy falls without limit as the molecule shrinks, and there is no minimum. This is why \(R\) had to be supplied.

The forces show the same thing. M pulls a ligand inward with the force \(4/R^2\). Another ligand pushes it with the force \(1/d^2\) along the line joining the two. To find the outward part of this push, project the separation on the direction of the first ligand:

\[
\frac{(\mathbf r_1-\mathbf r_2)\cdot\mathbf r_1}{R}=R(1-\cos\theta)=\frac{d^2}{2R}.
\]

The last step uses \(d^2=2R^2(1-\cos\theta)\). Dividing by \(d\) gives the cosine of the angle between the push and the outward direction, \(d/(2R)\). The outward push is therefore \((1/d^2)\,d/(2R)=1/(2Rd)\). The sideways parts of the three pushes cancel by the threefold symmetry about the M–X axis. Counting outward as positive, the net force on one ligand is

\[
F=-\frac{4}{R^2}+\frac{3}{2Rd}
=-\frac{4-\tfrac38\sqrt6}{R^2}
=-\frac{C}{4R^2}.
\]

As vectors the four ligand forces cancel, but their outward components add up to \(-dE/dR\), as they should when all bonds stretch together. In the example each ligand is pulled inward with

\[
\frac{12.3258\times14.3996}{4\times(2.00)^2}\ \text{eV/Å}=11.09\ \text{eV/Å}.
\]

The forces also provide a second route to the energy. Let all four ligands move outward together from \(R\) to infinity. The electric forces do the work

\[
\int_R^\infty 4F(R')\,dR'=-C\int_R^\infty\frac{dR'}{R'^2}=-\frac CR .
\]

This work equals the energy lost, \(E(R)-E(\infty)\), and \(E(\infty)=0\). A numerical integration of the summed Coulomb forces, used as a test, gave the same energy.

**Q:** Then something must hold the ions apart. Does it spoil your energy?

**A:** It changes the energy, and a simple assumption shows by how much. When electron clouds overlap they repel at short range. Represent this by a term \(B/R^n\), with \(B>0\) and \(n>1\):

\[
E_{\rm tot}(R)=-\frac CR+\frac{B}{R^n}.
\]

At the equilibrium distance \(R_0\) the derivative vanishes:

\[
\frac{C}{R_0^2}-\frac{nB}{R_0^{n+1}}=0,
\qquad\text{so}\qquad
\frac{B}{R_0^n}=\frac{C}{nR_0}.
\]

The second derivative there is

\[
-\frac{2C}{R_0^3}+\frac{n(n+1)B}{R_0^{n+2}}
=\frac{C}{R_0^3}\,(-2+n+1)=\frac{(n-1)C}{R_0^3}>0,
\]

which confirms a minimum with respect to \(R\). Inserting the repulsion gives

\[
E_{\rm tot}(R_0)=-\frac{C}{R_0}\left(1-\frac1n\right).
\]

For a steep repulsion, with large \(n\), the point-ion energy at the equilibrium distance is nearly the whole energy of this extended model. With an assumed \(n=10\) and \(R_0=2.00\) Å, the repulsion takes back one tenth and leaves about \(-79.9\) eV. For a soft repulsion, with \(n\) close to one, the point-ion term alone is a poor estimate.

**Q:** And if the ions are not rigid?

**A:** Then the ligands feel the difference first. The tetrahedral symmetry makes the field at M vanish: a field vector there would have to lie along all four M–X axes, just as \(\mathbf S\) would. At a ligand the field does not vanish, since the force \(F\) found above is not zero. A halide ion that can be polarized acquires a dipole in this field, and the response lowers the energy further. The coefficient 12.326 contains none of this. It belongs to rigid point charges of \(+4\) and \(-1\) in a regular tetrahedron, and for that model it follows from the geometry without any adjustable quantity.

## Numbers as computed

```
Coefficients of 1/R (atomic units)
  M-X attraction            -16.000
  X-X repulsion             3.6742
  total, tetrahedral        -12.3258
  total, square planar      -12.1716
  site energy of one X      -2.1629
  X-X distance / R          1.6330
  X-M-X angle               109.47 degrees
Worked example
  bond length R             2.00 angstrom
  hartree times bohr        14.3996 eV angstrom
  X-X distance              3.266 angstrom
  M-X attraction            -115.20 eV
  X-X repulsion             26.45 eV
  total energy              -88.74 eV
  total energy              -3.2613 hartree
  site energy of M          -115.20 eV
  site energy of one X      -15.57 eV
  square-planar energy      -87.63 eV
  planar minus tetrahedral  1.11 eV
  inward force on one X     11.09 eV/angstrom
```
